**Electron diffusion along and across a uniform magnetic field**

The result under test is \(D_\perp=D/(1+\omega^2\tau^2)\), with \(D=kT\tau/m\), cyclotron frequency \(\omega=eB/(mc)\) and a momentum-relaxation time \(\tau\) that does not depend on speed. The program follows electrons on helical arcs between random collisions and asserts that the diffusivities along and across the field agree with the formulas within 4 %. At fixed field, the runs with \(\omega\tau=4\), 1 and 0.25 give \(D_\perp=0.0395\), 0.0833 and 0.0388 in model units, so the middle collision time gives the fastest diffusion of the three. Further assertions cover the velocity correlation, the jumps of the orbit centre, the flux driven by a density gradient, and the averages for speed-dependent collision rates. For an argon magnetron with rough typical inputs, the output gives \(\omega\tau\) of roughly 700 and \(D_\perp\) of roughly \(10^3\) cm²/s. The semi-empirical Bohm estimate is roughly 50 times larger, so the collisional value alone does not predict the transport in a real device.

## Program and output

```python
"""
Result under test: electrons in a uniform magnetic field B along z diffuse with
    D_par  = D = (kT/m) tau                      along B,
    D_perp = D / (1 + (omega tau)^2)             across B,
    D_hall = D omega tau / (1 + (omega tau)^2)   across B and across the gradient.
omega = e B / (m c) is the cyclotron frequency (Gaussian units), tau the
momentum-relaxation time, taken independent of speed, kT the electron
temperature, m the electron mass.  The electron charge is -e, so the velocity
turns counterclockwise: v_x + i v_y is multiplied by exp(i omega t).
At fixed B the value of D_perp is greatest at omega tau = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12345)


def unit_vectors(count):
    vectors = rng.normal(size=(count, 3))
    return vectors / np.linalg.norm(vectors, axis=1)[:, None]


def random_flights(omega, tau, shape, duration, count):
    """Unit-speed electrons on exact helices between random collisions.
    The scattering cosine is 2 u**shape - 1 with u uniform on (0, 1);
    shape = 1 is isotropic, shape < 1 favours forward scattering."""
    mean_cosine = 2 / (shape + 1) - 1
    collision_rate = 1 / (tau * (1 - mean_cosine))
    velocity = unit_vectors(count)
    start = velocity[:, 0] + 1j * velocity[:, 1]
    across = np.zeros(count, complex)
    along = np.zeros(count)
    time_left = np.full(count, float(duration))
    while True:
        flight = np.minimum(rng.exponential(1 / collision_rate, count), time_left)
        planar = velocity[:, 0] + 1j * velocity[:, 1]
        turn = np.exp(1j * omega * flight)
        across += planar * (turn - 1) / (1j * omega)
        along += velocity[:, 2] * flight
        planar = planar * turn
        velocity[:, 0], velocity[:, 1] = planar.real, planar.imag
        time_left -= flight
        if not np.any(time_left > 0):
            return start, across, along
        cosine = 2 * rng.random(count) ** shape - 1
        sideways = rng.normal(size=(count, 3))
        sideways -= np.sum(sideways * velocity, axis=1)[:, None] * velocity
        sideways /= np.linalg.norm(sideways, axis=1)[:, None]
        sine = np.sqrt(np.maximum(0, 1 - cosine**2))
        velocity = cosine[:, None] * velocity + sine[:, None] * sideways
        velocity /= np.linalg.norm(velocity, axis=1)[:, None]


# Mean square displacements: one field, three collision times.
# Unit speed means <v_x^2> = 1/3, which plays the part of kT/m.
# Tolerance 4 %: finite duration gives up to 1 %, sampling about 0.8 % (one sigma).
print("Random flights, unit speed, omega = 2 (model units)")
model_omega = 2.0
measured = []
for tau, shape in ((2.0, 1.0), (0.5, 1 / 3), (0.125, 1.0)):
    duration = 100 * tau
    _, across, along = random_flights(model_omega, tau, shape, duration, 30000)
    d_perp_seen = np.mean(abs(across) ** 2) / (4 * duration)
    d_par_seen = np.mean(along**2) / (2 * duration)
    d_par_formula = tau / 3
    d_perp_formula = d_par_formula / (1 + (model_omega * tau) ** 2)
    assert abs(d_perp_seen / d_perp_formula - 1) < 0.04
    assert abs(d_par_seen / d_par_formula - 1) < 0.04
    measured.append(d_perp_seen)
    print(f" omega tau {model_omega*tau:.2f}, mean cosine {2/(shape+1)-1:.1f}:")
    print(f"  D_perp run {d_perp_seen:.4f}, formula {d_perp_formula:.4f}")
    print(f"  D_par  run {d_par_seen:.4f}, formula {d_par_formula:.4f}")
# More collisions first raise, then lower, the diffusion across the field.
assert measured[1] > 1.5 * measured[0] and measured[1] > 1.5 * measured[2]

# Correlation of first velocity with later displacement: D_perp + i D_hall.
tau = 0.5
start, across, _ = random_flights(model_omega, tau, 1.0, 10 * tau, 200000)
correlation = np.mean(np.conj(start) * across) / 2
expected = (tau / 3) * (1 + 1j * model_omega * tau) / (1 + (model_omega * tau) ** 2)
assert abs(correlation - expected) < 0.04 * abs(expected)
print(f"Velocity correlation, omega tau = 1: D_perp {correlation.real:.4f}, "
      f"D_hall {correlation.imag:.4f}")
print(f"  formula for both: {expected.real:.4f}, {expected.imag:.4f}")

# Guiding-centre jumps at two successive isotropic collisions.
planar = [v[:, 0] + 1j * v[:, 1] for v in (unit_vectors(400000) for _ in range(3))]
turns = [np.exp(1j * model_omega * rng.exponential(tau, 400000)) for _ in range(2)]
jump_one = 1j * (planar[1] - planar[0] * turns[0]) / model_omega
jump_two = 1j * (planar[2] - planar[1] * turns[1]) / model_omega
jump_square = np.mean(abs(jump_one) ** 2)
neighbour = 2 * np.mean((jump_two * np.conj(jump_one)).real)
assert abs(jump_square / (4 / 3 / model_omega**2) - 1) < 0.02
assert abs((jump_square + neighbour) / (4 * tau) / expected.real - 1) < 0.03
print(f"Guiding centre, omega tau = 1: mean square jump {jump_square:.4f}")
print(f"  neighbour term {neighbour:.4f}, "
      f"D_perp {(jump_square+neighbour)/(4*tau):.4f}")

# Steady kinetic equation with unit density gradient along x, on an angular grid.
points = 200
angle = 2 * np.pi * np.arange(points) / points
identity = np.eye(points)
derivative = (np.roll(identity, 1, axis=1) - np.roll(identity, -1, axis=1)) \
    * points / (4 * np.pi)
for tau in (0.2, 1.5):
    operator = model_omega * derivative + (identity - 1 / points) / tau
    response = np.linalg.lstsq(operator, -np.cos(angle), rcond=None)[0]
    flux = np.mean(np.exp(1j * angle) * response)
    product = model_omega * tau
    flux_formula = -0.5 * tau * (1 + 1j * product) / (1 + product**2)
    assert abs(flux - flux_formula) < 1e-3 * abs(flux_formula)

# Worked example, Gaussian units (rough typical argon magnetron).
pressure_mtorr, gas_kelvin, field_gauss, electron_ev = 3.0, 400.0, 300.0, 3.0
rate_coefficient = 1e-7      # cm3/s, rough
plasma_density = 1e11        # cm-3, rough
electric_field = 10.0        # V/cm, rough presheath value
plasma_width = 1.0           # cm, rough
field_length = 2.0           # cm, rough
mass = const.m_e * 1e3
light = const.c * 1e2
charge = const.e * const.c * 10
thermal_energy = electron_ev * const.e * 1e7
gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_kelvin) * 1e-6
nu = gas_density * rate_coefficient
tau = 1 / nu
omega = charge * field_gauss / (mass * light)
assert abs(omega / (const.e * field_gauss * 1e-4 / const.m_e) - 1) < 1e-6
speed = np.sqrt(thermal_energy / mass)


def diffusivity_across(collision_rate):
    return speed**2 / collision_rate / (1 + (omega / collision_rate) ** 2)


d_par = speed**2 * tau
d_perp = diffusivity_across(nu)
d_hall = d_perp * omega * tau
print("Example: argon magnetron, rough inputs")
print(f" pressure {pressure_mtorr:.1f} mTorr, gas {gas_kelvin:.0f} K")
print(f" B {field_gauss:.0f} G, electron temperature {electron_ev:.1f} eV")
print(f" rate coefficient {rate_coefficient:.1e} cm3/s")
print(f" gas density {gas_density:.3e} cm-3")
print(f" collision rate {nu:.3e} 1/s, tau {tau:.3e} s")
print(f" omega {omega:.3e} rad/s, omega tau {omega*tau:.1f}")
print(f" sqrt(kT/m) {speed:.3e} cm/s")
print(f" D_par  {d_par:.3e} cm2/s")
print(f" D_perp {d_perp:.3e} cm2/s = {d_perp*1e-4:.4f} m2/s")
print(f" D_hall {d_hall:.3e} cm2/s")
print(f" D_par/D_perp {d_par/d_perp:.3e}")
print(f" rms guiding-centre jump {2*speed/omega*10:.3f} mm")
print(f" time L^2/(2 D_perp) for {plasma_width:.0f} cm: "
      f"{plasma_width**2/(2*d_perp)*1e3:.3f} ms")
print(f" D_perp at doubled pressure {diffusivity_across(2*nu):.3e} cm2/s")
print(f" pressure for omega tau = 1: {pressure_mtorr*1e-3*omega*tau:.2f} Torr")


# Sizes of neglected effects.
def maxwell_average(function):
    """Average over a Maxwellian; speed in units of sqrt(kT/m)."""
    weight = np.sqrt(2 / np.pi)
    return quad(lambda u: weight * u**2 * np.exp(-u * u / 2) * function(u),
                0, 14, epsabs=0, epsrel=1e-9, limit=200)[0]


ratio_omega = omega / nu
excess = []
for power, closed_form in ((1, 32 / (9 * np.pi)), (3, 32 / (3 * np.pi))):
    par = maxwell_average(lambda u: u ** (2 - power) / 3)
    perp = maxwell_average(
        lambda u: u ** (2 + power) / (3 * (u ** (2 * power) + ratio_omega**2)))
    factor = perp * (1 + (ratio_omega * par) ** 2) / par
    assert abs(factor / closed_form - 1) < 2e-3   # finite-field corrections
    excess.append(factor)

debye = np.sqrt(thermal_energy / (4 * np.pi * plasma_density * charge**2))
coulomb_log = np.log(3 * thermal_energy * debye / charge**2)
coulomb_scale = 4 * np.pi * plasma_density * charge**4 * coulomb_log \
    / (mass**2 * speed**3)
nu_ion = coulomb_scale * maxwell_average(lambda u: 1 / u) / 3
nu_ion_closed = 4 * np.sqrt(2 * np.pi) * plasma_density * charge**4 * coulomb_log \
    / (3 * np.sqrt(mass) * thermal_energy**1.5)
assert abs(nu_ion / nu_ion_closed - 1) < 1e-6
d_bohm = light * thermal_energy / (16 * charge * field_gauss)

print("Neglected effects, same example")
print(f" Bohm estimate {d_bohm:.3e} cm2/s = {d_bohm*1e-4:.2f} m2/s")
print(f" Bohm/D_perp {d_bohm/d_perp:.1f}")
print(f" true/formula, constant cross-section {excess[0]:.3f}")
print(f" true/formula, cross-section ~ energy {excess[1]:.3f}")
print(f" plasma density {plasma_density:.1e} cm-3, Coulomb log {coulomb_log:.1f}")
print(f" electron-ion rate {nu_ion:.2e} 1/s, share of nu {nu_ion/nu:.3f}")
print(f" electric field {electric_field:.0f} V/cm over {plasma_width:.0f} cm:")
print(f"  drift/diffusion eEL/kT {electric_field*plasma_width/electron_ev:.2f}")
print(f" Larmor radius {speed/omega*10:.3f} mm, field length {field_length:.0f} cm")
print(f"  their ratio {speed/omega/field_length:.4f}")
print(f" free path along B, sqrt(kT/m) tau: {speed*tau:.1f} cm")
print("finished without a failed check")
```

Output:

```
Random flights, unit speed, omega = 2 (model units)
 omega tau 4.00, mean cosine 0.0:
  D_perp run 0.0395, formula 0.0392
  D_par  run 0.6592, formula 0.6667
 omega tau 1.00, mean cosine 0.5:
  D_perp run 0.0833, formula 0.0833
  D_par  run 0.1645, formula 0.1667
 omega tau 0.25, mean cosine 0.0:
  D_perp run 0.0388, formula 0.0392
  D_par  run 0.0413, formula 0.0417
Velocity correlation, omega tau = 1: D_perp 0.0819, D_hall 0.0818
  formula for both: 0.0833, 0.0833
Guiding centre, omega tau = 1: mean square jump 0.3332
  neighbour term -0.1671, D_perp 0.0830
Example: argon magnetron, rough inputs
 pressure 3.0 mTorr, gas 400 K
 B 300 G, electron temperature 3.0 eV
 rate coefficient 1.0e-07 cm3/s
 gas density 7.242e+13 cm-3
 collision rate 7.242e+06 1/s, tau 1.381e-07 s
 omega 5.276e+09 rad/s, omega tau 728.6
 sqrt(kT/m) 7.264e+07 cm/s
 D_par  7.286e+08 cm2/s
 D_perp 1.373e+03 cm2/s = 0.1373 m2/s
 D_hall 1.000e+06 cm2/s
 D_par/D_perp 5.308e+05
 rms guiding-centre jump 0.275 mm
 time L^2/(2 D_perp) for 1 cm: 0.364 ms
 D_perp at doubled pressure 2.745e+03 cm2/s
 pressure for omega tau = 1: 2.19 Torr
Neglected effects, same example
 Bohm estimate 6.250e+04 cm2/s = 6.25 m2/s
 Bohm/D_perp 45.5
 true/formula, constant cross-section 1.132
 true/formula, cross-section ~ energy 3.389
 plasma density 1.0e+11 cm-3, Coulomb log 12.4
 electron-ion rate 6.96e+05 1/s, share of nu 0.096
 electric field 10 V/cm over 1 cm:
  drift/diffusion eEL/kT 3.33
 Larmor radius 0.138 mm, field length 2 cm
  their ratio 0.0069
 free path along B, sqrt(kT/m) tau: 10.0 cm
finished without a failed check
```
